# Roughness lost by mean subtraction over ten correlation lengths: verification in Python

```python
"""
Result under test: a profile with covariance sigma^2 exp(-|x|/xi), measured over
L = alpha*xi with its own average subtracted, has expected mean square
    sigma^2 [1 - G(alpha)],   G = 2 (alpha - 1 + exp(-alpha)) / alpha^2,
so the root of the expected mean square is about 9 percent low at alpha = 10.
The mean roughness of single scans, E[s], is a different and lower number.
Symbols: sigma true rms height, xi correlation length, L scan length,
s rms height of one scan after subtraction, G share of sigma^2 lost with the mean,
G1 further share lost when a straight line is fitted and removed.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq


def mean_loss(a):
    return 2 * (a - 1 + np.exp(-a)) / a**2


def slope_loss(a):
    edge = np.exp(-a) * (3 / a**2 + 12 / a**3 + 12 / a**4)
    return 2 * (1 / a - 3 / a**2 + 12 / a**4 - edge)


def square_variance(a):
    """Variance of s^2/sigma^2 for Gaussian heights."""
    e = np.exp(-a)
    b = (4 + (1 - e**2) / a + 2 * e - 8 * (1 - e) / a) / a**2
    return 2 * (mean_loss(2 * a) - 2 * b + mean_loss(a)**2)


def projected_kernel(a, n, degree):
    """Covariance operator after least-squares removal of a polynomial."""
    u = (np.arange(n) + 0.5) / n
    kernel = np.exp(-a * np.abs(u[:, None] - u[None, :])) / n
    q, _ = np.linalg.qr(np.vander(u, degree + 1))
    p = np.eye(n) - q @ q.T
    return p @ kernel @ p


def mean_root(eigenvalues):
    """E[sqrt(Q)] for Q = sum of eigenvalue * (standard normal)^2."""
    lam = np.clip(eigenvalues, 0, None)

    def integrand(w):
        return -np.expm1(-0.5 * np.sum(np.log1p(2 * w * w * lam))) / w**2

    total = quad(integrand, 0, 3, limit=200)[0]
    total += quad(integrand, 3, np.inf, limit=200)[0]
    return total / np.sqrt(np.pi)


# Closed forms against explicit sums; the kink of the kernel leaves a
# discretization error of order alpha/n^2, below 2e-4 here.
for a in (0.5, 3.0, 10.0, 40.0):
    k0 = projected_kernel(a, 500, 0)
    k1 = projected_kernel(a, 500, 1)
    assert abs(np.trace(k0) - (1 - mean_loss(a))) < 1e-4
    assert abs(np.trace(k1) - (1 - mean_loss(a) - slope_loss(a))) < 1e-4
    assert abs(2 * np.sum(k0**2) - square_variance(a)) < 2e-4

# The root-average integral on a case known in closed form: E|z|.
assert abs(mean_root(np.array([1.0])) - np.sqrt(2 / np.pi)) < 1e-6

# Worked example, lengths in nm
sigma, xi, length, pixel = 1.0, 50.0, 500.0, 1.0
tip_radius, noise = 10.0, 0.05
alpha = length / xi
n_pix = int(round(length / pixel))
G = mean_loss(alpha)
G1 = slope_loss(alpha)
ratio = np.sqrt(1 - G)
var_square = square_variance(alpha)
ratio_second = ratio * (1 - var_square / (8 * (1 - G)**2))
k_scan = projected_kernel(alpha, n_pix, 0)
ratio_single = mean_root(np.linalg.eigvalsh(k_scan))
scatter = np.sqrt(1 - G - ratio_single**2)
assert 0.085 < 1 - ratio < 0.095
# Next terms of the expansion are each of order 0.005.
assert abs(ratio_second - ratio_single) < 0.01

# Simulated profiles, with a margin on each side for the tip
rng = np.random.default_rng(7)
n_scans, margin = 20000, 10
rho = np.exp(-pixel / xi)
heights = np.empty((n_pix + 2 * margin, n_scans))
heights[0] = rng.standard_normal(n_scans)
for i in range(1, len(heights)):
    kick = rng.standard_normal(n_scans)
    heights[i] = rho * heights[i - 1] + np.sqrt(1 - rho**2) * kick
heights *= sigma
s_gauss = heights[margin:margin + n_pix].std(axis=0)

# Two-level profile: heights +-sigma with the same covariance
state = rng.choice([-1.0, 1.0], n_scans)
total = np.zeros(n_scans)
for i in range(n_pix):
    total += state
    state = np.where(rng.random(n_scans) < (1 - rho) / 2, -state, state)
s_two = sigma * np.sqrt(np.clip(1 - (total / n_pix)**2, 0, None))

ms_gauss, ms_two = np.mean(s_gauss**2), np.mean(s_two**2)
# Tolerances are at least four standard errors of the simulated values.
assert abs(ms_gauss / sigma**2 - (1 - G)) < 0.010
assert abs(ms_two / sigma**2 - (1 - G)) < 0.010
assert abs(s_gauss.mean() / sigma - ratio_single) < 0.006
assert abs(s_gauss.std() / sigma - scatter) < 0.006
assert s_two.mean() - s_gauss.mean() > 0.003 * sigma

# Parabolic tip: the image is the highest contact along the line
n_tip = 4000
image = np.full((n_pix, n_tip), -np.inf)
for shift in range(-margin, margin + 1):
    part = heights[margin + shift:margin + shift + n_pix, :n_tip]
    np.maximum(image, part - (shift * pixel)**2 / (2 * tip_radius), out=image)
tip_rms = np.sqrt(np.mean(image.var(axis=0)))
bare_rms = np.sqrt(np.mean(s_gauss[:n_tip]**2))
tip_change = tip_rms / bare_rms - 1

noise_rms = np.sqrt(sigma**2 * (1 - G) + noise**2 * (1 - 1 / n_pix))
noise_change = noise_rms / (sigma * ratio) - 1
pixel_change = np.sqrt(np.trace(k_scan)) / ratio - 1
ratio_line = np.sqrt(1 - G - G1)
alpha_one = brentq(lambda a: np.sqrt(1 - mean_loss(a)) - 0.99, 10, 1000)

print(f"true rms height sigma: {sigma:.2f} nm")
print(f"correlation length xi: {xi:.1f} nm")
print(f"scan length L: {length:.1f} nm")
print(f"pixel: {pixel:.1f} nm; pixels per scan: {n_pix}")
print(f"alpha = L/xi: {alpha:.1f}")
print(f"exp(-alpha): {np.exp(-alpha):.3e}")
print(f"lost share G: {G:.6f}")
print(f"rms of the scan average: {sigma * np.sqrt(G):.4f} nm")
print(f"expected mean square: {sigma**2 * (1 - G):.4f} nm^2")
print(f"root of expected mean square: {sigma * ratio:.4f} nm")
print(f"deficit of that root: {100 * (1 - ratio):.2f} percent")
print(f"leading estimate xi/L: {100 / alpha:.2f} percent")
print(f"correction factor 1/sqrt(1-G): {1 / ratio:.4f}")
print(f"Gaussian Var(s^2)/sigma^4: {var_square:.4f}")
print(f"Gaussian E[s], second order: {sigma * ratio_second:.4f} nm")
print(f"Gaussian E[s], full integral: {sigma * ratio_single:.4f} nm")
print(f"deficit of Gaussian E[s]: {100 * (1 - ratio_single):.2f} percent")
print(f"scatter (std) of s, Gaussian: {sigma * scatter:.4f} nm")
print(f"simulated scans per ensemble: {n_scans}")
print(f"simulated mean square, Gaussian: {ms_gauss:.3f} nm^2")
print(f"simulated mean square, two-level: {ms_two:.3f} nm^2")
print(f"simulated E[s], Gaussian: {s_gauss.mean():.3f} nm")
print(f"simulated E[s], two-level: {s_two.mean():.3f} nm")
print(f"simulated scatter of s, Gaussian: {s_gauss.std():.3f} nm")
for a in (5, 10, 20, 50, 100):
    d = 100 * (1 - np.sqrt(1 - mean_loss(a)))
    print(f"L/xi = {a}: deficit of root mean square {d:.2f} percent")
print(f"L/xi for 1 percent deficit: {alpha_one:.1f}")
print(f"scan length for 1 percent deficit: {alpha_one * xi:.0f} nm")
print(f"further share lost to line fit G1: {G1:.4f}")
print(f"root mean square after line fit: {sigma * ratio_line:.4f} nm")
print(f"deficit of root mean square after line fit: {100 * (1 - ratio_line):.2f} percent")
print(f"tip radius: {tip_radius:.1f} nm; scans used: {n_tip}")
print(f"tip touching only along the line changes measured rms by: {100 * tip_change:+.2f} percent")
print(f"height noise: {noise:.3f} nm")
print(f"noise changes measured rms by: {100 * noise_change:+.3f} percent")
print(f"point sampling at pixel centres changes measured rms by: {100 * pixel_change:+.5f} percent")
for f in (0.8, 1.2):
    d = 100 * (1 - np.sqrt(1 - mean_loss(alpha / f)))
    print(f"deficit if xi is {f * xi:.0f} nm: {d:.2f} percent")
print("OK")
```

Output:

```
true rms height sigma: 1.00 nm
correlation length xi: 50.0 nm
scan length L: 500.0 nm
pixel: 1.0 nm; pixels per scan: 500
alpha = L/xi: 10.0
exp(-alpha): 4.540e-05
lost share G: 0.180001
rms of the scan average: 0.4243 nm
expected mean square: 0.8200 nm^2
root of expected mean square: 0.9055 nm
deficit of that root: 9.45 percent
leading estimate xi/L: 10.00 percent
correction factor 1/sqrt(1-G): 1.1043
Gaussian Var(s^2)/sigma^4: 0.1228
Gaussian E[s], second order: 0.8849 nm
Gaussian E[s], full integral: 0.8868 nm
deficit of Gaussian E[s]: 11.32 percent
scatter (std) of s, Gaussian: 0.1832 nm
simulated scans per ensemble: 20000
simulated mean square, Gaussian: 0.822 nm^2
simulated mean square, two-level: 0.820 nm^2
simulated E[s], Gaussian: 0.887 nm
simulated E[s], two-level: 0.892 nm
simulated scatter of s, Gaussian: 0.185 nm
L/xi = 5: deficit of root mean square 17.57 percent
L/xi = 10: deficit of root mean square 9.45 percent
L/xi = 20: deficit of root mean square 4.87 percent
L/xi = 50: deficit of root mean square 1.98 percent
L/xi = 100: deficit of root mean square 0.99 percent
L/xi for 1 percent deficit: 99.5
scan length for 1 percent deficit: 4975 nm
further share lost to line fit G1: 0.1424
root mean square after line fit: 0.8232 nm
deficit of root mean square after line fit: 17.68 percent
tip radius: 10.0 nm; scans used: 4000
tip touching only along the line changes measured rms by: -1.19 percent
height noise: 0.050 nm
noise changes measured rms by: +0.152 percent
point sampling at pixel centres changes measured rms by: -0.00045 percent
deficit if xi is 40 nm: 7.65 percent
deficit if xi is 60 nm: 11.19 percent
OK
```
